# Choosing the Transport Law When Fitting Sticking Probability from Trench Profiles: test program

```python
"""
Sticking probability from the thickness profile in a lateral trench.
Result under test: for Knudsen diffusion with D = (2/3) H v and irreversible
Langmuir adsorption, the coverage theta(x) obeys at theta = 1/2
    H |dtheta/dx| = 0.5 sqrt(1.5 (ln 2 - 0.5)) sqrt(s).
H: gap, v: mean thermal speed, s: initial sticking probability,
N: adsorption sites per wall area, psi = -ln(1 - theta): accumulated dose.
Lengths called z are in units of H; time is in units of the pulse length.
The data are synthetic; parameters are rough values for trimethylaluminium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq, curve_fit

# ---------- example parameters (SI) ----------
gap = 500e-9
temperature = 573.0
torr = const.torr
pressure = 0.1 * torr
total_pressure = 1.0 * torr
pulse = 0.1
sites = 3.5e18
s_true = 0.005
mass = 72.09 * const.atomic_mass
growth_nm, cycles = 0.1, 200
noise_nm = 0.2
spot_um = 5.0
desorbed_per_pulse = 0.02
collision_diameter = 0.5e-9

kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass))
diffusivity = 2 * gap * speed / 3
density = pressure / kT
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
exposure = flux * pulse
dose_true = s_true * exposure / sites
gas_ratio = density * gap / (2 * sites)
supply = diffusivity * density * pulse / (2 * sites * gap)
gap_um = gap * 1e6
full_nm = growth_nm * cycles
prefactor = 0.5 * np.sqrt(1.5 * (np.log(2) - 0.5))


def half_slope(z, theta):
    """Position and steepness of the profile at half coverage."""
    i = np.where(theta > 0.5)[0][-1]
    curve = CubicSpline(z, theta - 0.5)
    root = brentq(curve, z[i], z[i + 1])
    return root, -float(curve(root, 1))


def simulate(s, pulse_shape=lambda t: 1.0, desorption=0.0, steps=1000):
    """Time-dependent gas and coverage equations, stored gas included.

    Two-stage, second-order, L-stable implicit Runge-Kutta steps. They are
    short at first because the front advances roughly as sqrt(time).
    """
    dose = s * exposure / sites
    z = np.linspace(0, 130 + 11 * np.sqrt(4 / (3 * s)), 801)[1:]
    dz = z[1] - z[0]
    weight = 1 - 1 / np.sqrt(2)
    bands = np.zeros((3, z.size))

    def implicit_stage(gas_old, theta_old, guess, dt, inlet):
        """Solve u = u_old + dt * rate(u) for gas and coverage."""
        link = dt * supply / dz**2
        bands[0, 1:] = -link
        bands[2, :-1] = -link
        gas = guess.copy()
        for _ in range(40):
            below = np.concatenate(([inlet], gas[:-1]))
            above = np.concatenate((gas[1:], gas[-1:]))
            denominator = 1 + dt * (dose * gas + desorption)
            theta = (theta_old + dt * dose * gas) / denominator
            residual = (gas_ratio * (gas - gas_old)
                        - link * (below - 2 * gas + above)
                        + theta - theta_old)
            bands[1] = (gas_ratio + 2 * link
                        + dt * dose * (1 - theta) / denominator)
            bands[1, -1] -= link
            step = solve_banded((1, 1), bands, residual,
                                check_finite=False)
            gas = gas - step
            if np.max(abs(step)) < 1e-8:
                theta = ((theta_old + dt * dose * gas)
                         / (1 + dt * (dose * gas + desorption)))
                return gas, theta
        raise AssertionError("implicit time step did not converge")

    times = np.linspace(0, 1, steps + 1)**2
    gas, theta = np.zeros(z.size), np.zeros(z.size)
    carry = (1 - weight) / weight
    for start, end in zip(times[:-1], times[1:]):
        dt = weight * (end - start)
        gas_mid, theta_mid = implicit_stage(gas, theta, gas, dt,
                                            pulse_shape(start + dt))
        gas, theta = implicit_stage(gas + carry * (gas_mid - gas),
                                    theta + carry * (theta_mid - theta),
                                    gas_mid, dt, pulse_shape(end))
    return z, theta


# ---------- square-root law against the time-dependent solution ----------
s_list = np.array([5e-4, 5e-3, 5e-2])
runs = [simulate(s) for s in s_list]
measured = np.array([half_slope(*run) for run in runs])
slopes = measured[:, 1]
predicted = prefactor * np.sqrt(s_list)
exponent = np.polyfit(np.log(s_list), np.log(slopes), 1)[0]
assert np.all(abs(slopes / predicted - 1) < 0.005)
assert abs(exponent - 0.5) < 0.003

z_ref, theta_ref = runs[1]
step_difference = np.max(abs(simulate(s_true, steps=500)[1] - theta_ref))
assert step_difference < 2e-3
ramp_theta = simulate(s_true, pulse_shape=lambda t: 2 * t)[1]
ramp_difference = np.max(abs(ramp_theta - theta_ref))
assert ramp_difference < 2e-3

# ---------- universal profile by quadrature ----------
log_psi = np.linspace(np.log(1e3), np.log(1e-7), 20001)
psi_table = np.exp(log_psi)
series = (psi_table**2 / 2 - psi_table**3 / 6 + psi_table**4 / 24
          - psi_table**5 / 120)
energy = np.where(psi_table < 1e-2, series,
                  psi_table + np.expm1(-psi_table))
xi = cumulative_trapezoid(psi_table / np.sqrt(2 * energy), -log_psi,
                          initial=0)
xi -= np.interp(-np.log(np.log(2)), -log_psi, xi)
theta_table = -np.expm1(-psi_table)


def thickness_model(x_um, s, half_um, full):
    scaled = np.sqrt(0.75 * abs(s)) * (x_um - half_um) / gap_um
    return full * np.interp(scaled, xi, theta_table, left=1.0, right=0.0)


def fit_profile(x_um, data):
    start_half = x_um[np.argmin(abs(data - 0.5 * data.max()))]
    best, cov = curve_fit(thickness_model, x_um, data,
                          p0=(0.01, start_half, data.max()))
    best[0] = abs(best[0])
    return best, np.sqrt(np.diag(cov))


def sites_from_fit(s, half_um):
    depth = np.sqrt(0.75 * s) * half_um / gap_um
    return s * exposure / np.interp(-depth, xi, psi_table)


# ---------- fit of synthetic thickness data ----------
x_um = np.arange(3.0, 121.0, 1.0)
clean_curve = CubicSpline(z_ref * gap_um, full_nm * theta_ref)
clean = clean_curve(x_um)
clean_fit, _ = fit_profile(x_um, clean)
clean_sites = sites_from_fit(clean_fit[0], clean_fit[1])
assert abs(clean_fit[0] / s_true - 1) < 0.01
assert abs(clean_sites / sites - 1) < 0.01

rng = np.random.default_rng(12)
fits = [fit_profile(x_um, clean + noise_nm * rng.normal(size=x_um.size))
        for _ in range(200)]
noisy_fit, noisy_error = fits[0]
draws = np.array([f[0][0] for f in fits])
scatter = draws.std(ddof=1)
mean_error = np.mean([f[1][0] for f in fits])
assert abs(scatter / mean_error - 1) < 0.25
assert abs(draws.mean() - s_true) < 4 * scatter / np.sqrt(200) + 0.005 * s_true
assert abs(noisy_fit[0] - s_true) < 4 * noisy_error[0]

# ---------- ballistic flights between the walls ----------


def slit_cdf(z):
    """Integral of the flight-length density from 0 to z."""
    return 0.5 * z / np.sqrt(1 + z**2)


def exponential_cdf(z):
    """Same for an exponential density with second moment 8/3."""
    return 0.5 * np.sign(z) * -np.expm1(-abs(z) / np.sqrt(4 / 3))


u = rng.random(400000)
flights = np.sqrt(u / (1 - u)) * np.cos(2 * np.pi * rng.random(u.size))
for reach in (0.5, 1.0, 3.0, 10.0):
    assert abs(np.mean(abs(flights) < reach) - 2 * slit_cdf(reach)) < 0.004


def ballistic_slope(s, cdf, cells=900):
    """Solve the time-integrated flight equation by Newton iteration."""
    edges = np.linspace(0, 20 * np.sqrt(4 / (3 * s)), cells + 1)
    mid = 0.5 * (edges[1:] + edges[:-1])
    kernel = (cdf(edges[None, 1:] - mid[:, None])
              - cdf(edges[None, :-1] - mid[:, None]))
    source = dose_true * (0.5 - cdf(mid))
    psi = np.zeros(cells)
    for _ in range(60):
        residual = psi - kernel @ (psi + s * np.expm1(-psi)) - source
        jac = -kernel * (1 - s * np.exp(-psi))[None, :]
        jac[np.diag_indices(cells)] += 1
        step = np.linalg.solve(jac, residual)
        psi = psi - step
        if np.max(abs(step)) < 1e-7:
            break
    else:
        raise AssertionError("flight equation did not converge")
    return half_slope(mid, -np.expm1(-psi))[1]


for s in (0.005, 0.1):
    ratio = ballistic_slope(s, exponential_cdf) / (prefactor * np.sqrt(s))
    assert abs(ratio - 1) < 0.01

s_flight = np.array([0.002, 0.005, 0.02, 0.1, 0.5])
slope_flight = np.array([ballistic_slope(s, slit_cdf) for s in s_flight])
coarse = ballistic_slope(0.005, slit_cdf, cells=450)
grid_change = abs(coarse / slope_flight[1] - 1)
assert grid_change < 0.03
local_exponent = np.diff(np.log(slope_flight)) / np.diff(np.log(s_flight))
moment = s_flight * (np.log(2) - 0.5) / slope_flight**2
apparent_flight = (slope_flight / prefactor)**2
assert 0.5 < local_exponent[0] < 0.7
assert 0.8 < moment[0] - moment[2] < 2.0
corrected_s = np.exp(np.interp(np.log(slopes[1]), np.log(slope_flight),
                               np.log(s_flight)))


def truncated_moment(cutoff):
    return quad(lambda z: z**2 / (1 + z**2)**1.5, 0, cutoff, limit=200)[0]


cutoff = brentq(lambda c: truncated_moment(c) - 8 / 3, 1, 200)
assert abs(truncated_moment(1000) - truncated_moment(100)
           - np.log(10)) < 0.01

# ---------- narrowing of the gap by the growing film ----------
z_film = np.linspace(0, 310, 801)
dz = z_film[1] - z_film[0]
film = np.zeros(z_film.size)
psi = np.zeros(z_film.size - 1)
for cycle in range(cycles):
    opening = 1 - 2 * film * 1e-9 / gap
    link = 4 / 3 * (0.5 * (opening[1:] + opening[:-1]))**2 / dz**2
    outer = np.append(link[1:], 0.0)
    for _ in range(60):
        before = np.concatenate(([dose_true], psi[:-1]))
        after = np.append(psi[1:], psi[-1])
        residual = (link * (before - psi) + outer * (after - psi)
                    + s_true * np.expm1(-psi))
        bands = np.zeros((3, psi.size))
        bands[0, 1:] = link[1:]
        bands[1] = -link - outer - s_true * np.exp(-psi)
        bands[2, :-1] = link[1:]
        step = solve_banded((1, 1), bands, residual)
        psi = psi - step
        if np.max(abs(step)) < 1e-8:
            break
    else:
        raise AssertionError("film-growth cycle did not converge")
    film += growth_nm * -np.expm1(-np.concatenate(([dose_true], psi)))
    if cycle == 0:
        first = half_slope(z_film, film / growth_nm)
        assert abs(first[1] / predicted[1] - 1) < 0.005
        assert abs(first[0] - measured[1, 0]) < 0.5
narrow_fit, _ = fit_profile(x_um, np.interp(x_um, z_film * gap_um, film))

# ---------- optical spot, desorption, gas collisions ----------
offsets = (np.arange(50) + 0.5) / 50 * spot_um - spot_um / 2
blurred = clean_curve(x_um[:, None] + offsets[None, :]).mean(axis=1)
blur_fit, _ = fit_profile(x_um, blurred)
z_des, theta_des = simulate(s_true, desorption=desorbed_per_pulse)
desorb_fit, _ = fit_profile(
    x_um, np.interp(x_um, z_des * gap_um, full_nm * theta_des))
free_path = kT / (np.sqrt(2) * np.pi * collision_diameter**2
                  * total_pressure)
collision_s = s_true * (1 + diffusivity / (speed * free_path / 3))

# ---------- report ----------
print(f"gap {gap*1e9:.0f} nm, temperature {temperature:.0f} K, "
      f"pulse {pulse:.2f} s")
print(f"precursor pressure {pressure/torr:.2f} Torr, "
      f"sites {sites*1e-18:.2f} nm^-2")
print(f"molar mass {mass/const.atomic_mass:.2f} u, input s {s_true:.4f}")
print(f"film {cycles} cycles x {growth_nm:.2f} nm = {full_nm:.1f} nm")
print(f"mean thermal speed {speed:.1f} m/s")
print(f"Knudsen diffusivity {diffusivity*1e4:.3f} cm2/s")
print(f"wall flux at entrance {flux*1e-18:.4e} nm^-2 s^-1")
print(f"exposure per site {exposure/sites:.1f}")
print(f"entrance dose psi0 {dose_true:.3f}")
print(f"stored gas / sites {gas_ratio:.3e}")
print(f"decay length 1/kappa {gap_um*np.sqrt(4/(3*s_true)):.3f} um")
print(f"slope prefactor {prefactor:.5f}, inverse square "
      f"{1/prefactor**2:.3f}")
print("time-dependent solution: s, H*slope, law, half depth (um)")
for s, row, law in zip(s_list, measured, predicted):
    print(f"  {s:.4f}  {row[1]:.6f}  {law:.6f}  {row[0]*gap_um:.2f}")
print(f"fitted exponent of slope against s {exponent:.5f}")
print(f"max coverage change, half as many time steps {step_difference:.2e}")
print(f"max coverage change, ramped pulse {ramp_difference:.2e}")
print(f"s from half slope {(slopes[1]/prefactor)**2:.6f}")
print(f"noise-free fit: s {clean_fit[0]:.6f}, "
      f"sites {clean_sites*1e-18:.4f} nm^-2")
print(f"noise {noise_nm:.2f} nm, {x_um.size} points, "
      f"{x_um[0]:.0f} to {x_um[-1]:.0f} um")
print(f"noisy fit: s {noisy_fit[0]:.5f} +/- {noisy_error[0]:.5f}")
print(f"noisy fit: half depth {noisy_fit[1]:.2f} um, "
      f"full film {noisy_fit[2]:.3f} nm")
print(f"noisy fit: sites "
      f"{sites_from_fit(noisy_fit[0], noisy_fit[1])*1e-18:.3f} nm^-2")
print(f"200 noise draws: mean s {draws.mean():.5f}, "
      f"scatter {scatter:.5f}")
print("ballistic slit at fixed entrance dose: s, H*slope, apparent s, diffusion-equivalent second moment/H^2")
for row in zip(s_flight, slope_flight, apparent_flight, moment):
    print("  {:.3f}  {:.5f}  {:.5f}  {:.3f}".format(*row))
print("ballistic local exponents at fixed entrance dose "
      + ", ".join(f"{value:.3f}" for value in local_exponent))
print(f"ballistic slope change on halving cells {100*grid_change:.2f} %")
print(f"flight cutoff matching (2/3)Hv: {cutoff:.2f} H")
print(f"s from example slope with ballistic table (entrance dose fixed, not exposure) {corrected_s:.5f}")
print(f"gap at entrance after growth "
      f"{gap*1e9 - 2*film[0]:.1f} nm")
print(f"apparent s with gap narrowing {narrow_fit[0]:.5f}")
print(f"apparent s with {spot_um:.1f} um spot {blur_fit[0]:.5f}")
print(f"apparent s with desorption {desorbed_per_pulse:.2f} per pulse, purge excluded "
      f"{desorb_fit[0]:.5f}")
print(f"total pressure {total_pressure/torr:.1f} Torr, collision diameter "
      f"{collision_diameter*1e9:.1f} nm")
print(f"mean free path {free_path*1e6:.1f} um, "
      f"Knudsen number {free_path/gap:.1f}")
print(f"apparent s with gas collisions as added diffusion resistance only {collision_s:.5f}")
print("all tests passed")
```

Output:

```
gap 500 nm, temperature 573 K, pulse 0.10 s
precursor pressure 0.10 Torr, sites 3.50 nm^-2
molar mass 72.09 u, input s 0.0050
film 200 cycles x 0.10 nm = 20.0 nm
mean thermal speed 410.2 m/s
Knudsen diffusivity 1.367 cm2/s
wall flux at entrance 1.7284e+05 nm^-2 s^-1
exposure per site 4938.1
entrance dose psi0 24.691
stored gas / sites 1.204e-04
decay length 1/kappa 8.165 um
slope prefactor 0.26913, inverse square 13.806
time-dependent solution: s, H*slope, law, half depth (um)
  0.0005  0.006018  0.006018  40.34
  0.0050  0.019030  0.019030  54.89
  0.0500  0.060177  0.060179  56.84
fitted exponent of slope against s 0.49999
max coverage change, half as many time steps 8.11e-07
max coverage change, ramped pulse 4.85e-05
s from half slope 0.005000
noise-free fit: s 0.005000, sites 3.5002 nm^-2
noise 0.20 nm, 118 points, 3 to 120 um
noisy fit: s 0.00498 +/- 0.00008
noisy fit: half depth 54.97 um, full film 19.994 nm
noisy fit: sites 3.489 nm^-2
200 noise draws: mean s 0.00500, scatter 0.00009
ballistic slit at fixed entrance dose: s, H*slope, apparent s, diffusion-equivalent second moment/H^2
  0.002  0.00752  0.00078  6.827
  0.005  0.01234  0.00210  6.346
  0.020  0.02617  0.00946  5.638
  0.100  0.06342  0.05554  4.802
  0.500  0.15908  0.34940  3.816
ballistic local exponents at fixed entrance dose 0.540, 0.543, 0.550, 0.571
ballistic slope change on halving cells 0.25 %
flight cutoff matching (2/3)Hv: 19.52 H
s from example slope with ballistic table (entrance dose fixed, not exposure) 0.01112
gap at entrance after growth 460.0 nm
apparent s with gap narrowing 0.00518
apparent s with 5.0 um spot 0.00491
apparent s with desorption 0.02 per pulse, purge excluded 0.00496
total pressure 1.0 Torr, collision diameter 0.5 nm
mean free path 53.4 um, Knudsen number 106.8
apparent s with gas collisions as added diffusion resistance only 0.00509
all tests passed
```
